# The mean electric field on a 1s electron and the Schwinger field, part 1

(Sections cited here and not found follow in the second part.)

## Hydrogen with the electron at one Bohr radius

Take a proton fixed at the origin and an electron one Bohr radius away. In atomic units, where \(\hbar=m=e=4\pi\epsilon_0=1\), the field of a point charge \(Z\) has magnitude \(F=Z/r^2\), so the electron feels \(F=1\). The atomic unit of field is one hartree per elementary charge per Bohr radius:

\[
\frac{27.211\ \text{V}}{0.52918\ \text{Å}} = 51.422\ \text{V/Å}.
\]

Now raise the nuclear charge to \(Z\) and keep one electron. The size of the orbit follows from the uncertainty relation. An electron held within a distance \(r\) has a momentum of order \(1/r\), so its energy is roughly

\[
\varepsilon(r)\approx\frac{1}{2r^2}-\frac{Z}{r},\qquad \frac{d\varepsilon}{dr}=-\frac{1}{r^3}+\frac{Z}{r^2}=0\quad\Rightarrow\quad r=\frac1Z .
\]

The field at that radius is \(F=Z/(1/Z)^2=Z^3\). One power of \(Z\) comes from the charge and two come from the shrinking of the orbit.

The scale to compare with is set by the rest energy. In atomic units the speed of light is \(c=1/\alpha=137.036\), the rest energy is \(c^2\) (510999 eV), and the reduced Compton wavelength \(\hbar/mc\) is \(1/c\) (0.0038616 Å). The Schwinger field \(F_S\) is the field that does the work \(c^2\) on an electron over the distance \(1/c\):

\[
F_S\cdot\frac1c=c^2\quad\Rightarrow\quad F_S=c^3 .
\]

With units restored, \(eF_S\,\hbar/(mc)=mc^2\) gives \(F_S=m^2c^3/(e\hbar)\). Numerically \(c^3=2.5734\times10^6\), and \(2.5734\times10^6\times51.422\ \text{V/Å}=1.3233\times10^8\) V/Å, which is \(1.3233\times10^{18}\) V/m.

With the abbreviation \(x=Z\alpha=Z/c\), the envelope estimate is \(F/F_S=x^3\), and it reaches one at \(Z=c\approx137\). At any other radius the ratio is

\[
\frac{F(r)}{F_S}=\frac{Z}{r^2c^3}=x\left(\frac{1/c}{r}\right)^2 . \tag{1}
\]

The estimate has three weak points. It uses one radius where the electron has a distribution of radii. It uses the kinetic energy \(p^2/2\), although the speed \(p\approx Z\) equals \(c\) just at the claimed crossing. It treats the nucleus as a point.

## What the Schwinger field measures

A free electron obeys \(E^2=c^2p^2+c^4\), which allows \(E\ge c^2\) and \(E\le -c^2\), with a gap of width \(2c^2\). In the hole picture the lower states are filled in the vacuum, and an empty one is a positron. A uniform field adds the potential energy \(V=Fz\) and tilts both edges of the gap. For motion along \(z\) the semiclassical local momentum satisfies \((E-Fz)^2=c^2p^2+c^4\). Shifting the origin of \(z\) sets \(E=0\), so \(p^2=(F^2z^2-c^4)/c^2\). The momentum is real for \(z>c^2/F\), where \(E-V<-c^2\) and the state belongs to the lower continuum, and for \(z<-c^2/F\), where it belongs to the upper one. Between them \(p=i\kappa\) with \(\kappa=\sqrt{c^4-F^2z^2}/c\). The amplitude falls by \(e^{-\int\kappa\,dz}\) across this zone and the probability by the square of that. The substitution \(z=(c^2/F)s\) gives

\[
2\int_{-c^2/F}^{c^2/F}\kappa\,dz=2\cdot\frac{c^2}{F}\cdot\frac{c^2}{c}\int_{-1}^{1}\sqrt{1-s^2}\,ds=\frac{2c^3}{F}\cdot\frac{\pi}{2}=\pi\frac{F_S}{F},
\]

since the last integral is the area of half a unit disc. To leading exponential order, for \(F\ll F_S\) and no transverse momentum, an electron tunnels out of the lower continuum, leaving a positron, with probability \(e^{-\pi F_S/F}\). At \(F=0.3F_S\) the exponent is 10.472. So \(F_S\) is the scale at which the suppression lifts, and it is no sharp threshold. The argument also needs the field to extend over at least \(2c^2/F\), so that states of one energy exist on both sides of the gap.

## The Schrödinger average

The model from here on is one electron and a fixed nucleus, with no other electrons, no recoil and no radiative corrections. The 1s density is spherical and the field points along the radius, so opposite directions cancel and the mean field vector is zero. The meaningful quantity is the mean magnitude \(\langle F\rangle\).

For an s state write \(\psi=P(r)/(r\sqrt{4\pi})\). For a spherical function \(\nabla^2\psi=(r\psi)''/r\), so the Schrödinger equation becomes \(-\tfrac12P''-ZP/r=\varepsilon P\), with \(\int_0^\infty P^2dr=1\). Try \(P=Nre^{-Zr}\). Then \(P'=N(1-Zr)e^{-Zr}\) and \(P''=N(-2Z+Z^2r)e^{-Zr}\), so

\[
-\tfrac12P''-\frac{Z}{r}P=N\left(Z-\tfrac12Z^2r-Z\right)e^{-Zr}=-\tfrac12Z^2P .
\]

The function has no node and is the ground state, with \(\varepsilon=-Z^2/2\).

All averages below use one integral. The substitution \(t=br\) gives

\[
\int_0^\infty r^se^{-br}dr=\frac{\Gamma(s+1)}{b^{s+1}},\qquad \Gamma(s+1)=\int_0^\infty t^se^{-t}dt,\qquad s>-1. \tag{2}
\]

Integration by parts gives \(\Gamma(s+1)=s\,\Gamma(s)\) for \(s>0\), and \(\Gamma(1)=1\), so \(\Gamma(3)=2\). The constant \(N\) cancels in a ratio:

\[
\left\langle\frac1{r^2}\right\rangle=\frac{\int e^{-2Zr}dr}{\int r^2e^{-2Zr}dr}=\frac{1/(2Z)}{2/(2Z)^3}=2Z^2,
\qquad
\langle F\rangle=2Z^3,\qquad \frac{\langle F\rangle}{F_S}=2x^3. \tag{3}
\]

The power \(Z^3\) is exact in this theory, because \(Z\) enters the density only through the length \(1/Z\). The average doubles the envelope value because \(1/r^2\) gives extra weight to small radii. For hydrogen \(\langle F\rangle=2\times51.422=102.84\) V/Å, or \(1.0284\times10^{12}\) V/m, a fraction \(7.77\times10^{-7}\) of \(F_S\). Setting \(2x^3=1\) gives \(x=2^{-1/3}=0.7937\) and \(Z=0.7937\times137.036=108.8\). The Schrödinger equation needs speeds far below \(c\), that is \(x\ll1\), so this crossing lies outside the range of the theory that produced it.

## The Dirac equation for the 1s state

The Dirac Hamiltonian is \(H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V\), with \(V\) the potential energy of the electron. In the standard representation \(\beta\) is \(+1\) on the upper two components \(\varphi\) and \(-1\) on the lower two \(\eta\), and \(\boldsymbol\alpha\) connects them through the Pauli matrices \(\boldsymbol\sigma\). With \(\varepsilon=E-c^2\), the equation \(H\psi=E\psi\) reads

\[
c\,\boldsymbol\sigma\cdot\mathbf p\,\eta=(\varepsilon-V)\varphi,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi=(\varepsilon-V+2c^2)\eta .
\]

The state that goes over into the Schrödinger 1s state has \(\varphi=g(r)\chi\), with \(\chi\) a constant unit spinor. Let \(\sigma_r=\boldsymbol\sigma\cdot\mathbf r/r\). From \(\sigma_i\sigma_j+\sigma_j\sigma_i=2\delta_{ij}\) follow \(\sigma_r^2=1\) and \(\sum_i\sigma_i\sigma_i=3\). With \(\mathbf p=-i\nabla\), \(\boldsymbol\sigma\cdot\mathbf p\,\varphi=-ig'\sigma_r\chi\). The second equation therefore forces \(\eta=-if(r)\sigma_r\chi\) with \(cg'=(\varepsilon-V+2c^2)f\). For the first equation,

\[
\boldsymbol\sigma\cdot\mathbf p\,\eta=(-i)^2\,\boldsymbol\sigma\cdot\nabla\!\left[\frac fr\,\boldsymbol\sigma\cdot\mathbf r\right]\chi=-\left[\left(\frac fr\right)'\sigma_r\,r\sigma_r+\frac{3f}{r}\right]\chi=-\left[f'+\frac{2f}{r}\right]\chi ,
\]

where \(r(f/r)'=f'-f/r\) was used. Hence \(-c(f'+2f/r)=(\varepsilon-V)g\). Put \(g=P/(r\sqrt{4\pi})\) and \(f=Q/(r\sqrt{4\pi})\). Then \(g'\propto(P'-P/r)/r\) and \(f'+2f/r\propto(Q'+Q/r)/r\), and

\[
P'=\frac Pr+\frac{\varepsilon-V+2c^2}{c}\,Q,\qquad Q'=-\frac Qr-\frac{\varepsilon-V}{c}\,P. \tag{4}
\]

The density is \(\psi^\dagger\psi=g^2+f^2\), because \(\sigma_r^2=1\). It is again spherical, and the radial probability density is \(P^2+Q^2\).

For a point nucleus \(V=-Z/r\). Try \(P=r^\gamma e^{-\lambda r}\) and \(Q=qP\) with constants \(\gamma,\lambda,q\). Since \(P'/P=\gamma/r-\lambda\), dividing (4) by \(P\) gives

\[
\frac\gamma r-\lambda=\frac1r+\frac{q(\varepsilon+2c^2)}{c}+\frac{qx}{r},\qquad \frac{q\gamma}{r}-q\lambda=-\frac qr-\frac\varepsilon c-\frac xr .
\]

The \(1/r\) terms and the constant terms must match separately. The \(1/r\) terms give \(\gamma-1=qx\) and \(q(\gamma+1)=-x\). Multiplying the first by \(\gamma+1\) and using the second gives \(\gamma^2-1=-x^2\), so

\[
\gamma=\sqrt{1-x^2},\qquad q=-\frac{1-\gamma}{x},\qquad q^2=\frac{(1-\gamma)^2}{1-\gamma^2}=\frac{1-\gamma}{1+\gamma}.
\]

The negative root for \(\gamma\) would give a density \(r^{-2|\gamma|}\), which cannot be normalised when \(|\gamma|\ge\tfrac12\) and always has an infinite \(\langle 1/r\rangle\), so it is rejected. The constant terms give \(\lambda=-q(\varepsilon+2c^2)/c\) and \(\varepsilon=cq\lambda\). Eliminating \(\lambda\) gives \(\varepsilon=-q^2(\varepsilon+2c^2)\), so \(\varepsilon=-2c^2q^2/(1+q^2)\). With \(1+q^2=2/(1+\gamma)\),

\[
\varepsilon=-c^2(1-\gamma),\qquad \lambda=\frac{\varepsilon}{cq}=cx=Z. \tag{5}
\]

For small \(x\), \(1-\gamma\approx x^2/2\), so \(\varepsilon\to-Z^2/2\), \(q\to-x/2\) and \(P\to re^{-Zr}\), the Schrödinger state.

The radial density is proportional to \(r^{2\gamma}e^{-2Zr}\). The exponential is the same as before, and relativity only lowers the power from 2 to \(2\gamma\), which moves weight towards the nucleus. From (2), with \(\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)\),

\[
\left\langle\frac{1}{r^2}\right\rangle=\frac{\Gamma(2\gamma-1)/(2Z)^{2\gamma-1}}{\Gamma(2\gamma+1)/(2Z)^{2\gamma+1}}=\frac{4Z^2}{2\gamma(2\gamma-1)},
\]

\[
\langle F\rangle=\frac{2Z^3}{\gamma(2\gamma-1)},\qquad\frac{\langle F\rangle}{F_S}=\frac{2x^3}{\gamma(2\gamma-1)},\qquad\gamma>\tfrac12. \tag{6}
\]

For small \(x\), \(\gamma=1-x^2/2+\dots\) and \(2\gamma-1=1-x^2+\dots\). The product is \(1-3x^2/2+\dots\), and \(\langle F\rangle=2Z^3(1+\tfrac32x^2+\dots)\). The \(Z^3\) law is the leading term of this series. Relative to the Schrödinger value the increase is \(7.99\times10^{-5}\) for hydrogen, and at \(Z=50\) the ratio of (6) to (3) is 1.2458.

The local exponent shows how far the growth departs from a cube. From \(\gamma^2=1-x^2\), \(d\gamma/d\ln Z=-x^2/\gamma\), and \(d\ln[\gamma(2\gamma-1)]/d\gamma=(4\gamma-1)/[\gamma(2\gamma-1)]\). Therefore

\[
n=\frac{d\ln\langle F\rangle}{d\ln Z}=3+\frac{x^2(4\gamma-1)}{\gamma^2(2\gamma-1)}. \tag{7}
\]

At small \(x\) this is \(3+3x^2\), as the series requires.

The crossing follows from \(2x^3=\gamma(2\gamma-1)\). The left side rises with \(x\) from zero. The right side falls from one to zero as \(\gamma\) falls from 1 to \(\tfrac12\). There is exactly one root, and numerical solution gives \(Z=83.92\).

Formula (6) fails at \(\gamma=\tfrac12\), that is \(x=\sqrt3/2\) or \(Z=118.68\). The integrand behaves as \(r^{2\gamma-2}\) near the origin, so the decade from \(\delta\) to \(10\delta\) contributes in proportion to \(\delta^{2\gamma-1}\). These contributions shrink as \(\delta\to0\) only if \(2\gamma>1\); otherwise the mean is infinite. The divergence belongs to the point nucleus, since the field of an extended nucleus is bounded.

## The mean and the typical field

By (1), the field exceeds \(F_S\) inside the radius \(r_S=\sqrt x/c=\sqrt{Z/c^3}\). With \(t=2Zr\), the probability of finding the electron there is, for the point nucleus,

\[
w(r_S)=\frac{1}{\Gamma(2\gamma+1)}\int_0^{2Zr_S}t^{2\gamma}e^{-t}dt, \tag{8}
\]

the regularised incomplete gamma function. The median radius solves \(w=\tfrac12\). Because \(F\) falls steadily with \(r\), the field at the median radius is the median field. The distribution of \(F\) has a long tail towards large values: \(\langle F^2\rangle\) has the integrand \(r^{2\gamma-4}\) at small \(r\), and since \(2\gamma-4\le-2\) it diverges for a point nucleus at every \(Z\), in the Schrödinger case \(\gamma=1\) as well. How much the mean depends on this tail, and hence on the nucleus, is estimated in (12) below. The effect is of the small order \(ZR\) for light nuclei of radius \(R\), where \(\gamma\approx1\), and becomes appreciable for heavy ones, where \(2\gamma-1\) is well below one.

For a point nucleus, the Dirac mean field on the 1s electron reaches \(F_S\) at \(Z=83.92\) and diverges at \(Z=118.68\). It remains to give the nucleus a finite size, to work through the example of lead, and to explain why a mean field equal to \(F_S\) does not create pairs.
